# Pauling's island rules for overlap and Hamiltonian elements between Rumer structures: a program that tests the result

The molecular numbers use the small basis STO-3G, so they illustrate the point and are not converged values.

```python
"""Pauling's island rules for valence bond structures.

Result under test, for n singlet pairs on 2n orthonormal, singly occupied orbitals:
  <R|S>   = 2**(islands - n)                       (Rumer structures, odd -> even arrows)
  <R|H|S> = <R|S> * (Q + sum_{i<j} c_ij K_ij)
Q    : nuclear repulsion + one-electron energies + Coulomb integrals (ii|jj)
K_ij : exchange integral (ij|ji), or an effective parameter J in a spin model
c_ij : +1 same island, odd number of bonds apart; -2 same island, even number;
       -1/2 different islands
Islands are the closed cycles formed by drawing the bonds of R and S together.
Spin index 0 is alpha and 1 is beta. Sites are numbered from 0 in the code and
from 1 in the printout, so 'odd -> even' in print is 'even -> odd' in the code.
"""
from itertools import combinations, product
from math import comb, sqrt
import numpy as np
from scipy import constants
from scipy.linalg import eigh
from pyscf import gto, fci


# ---------- structures and the island rules ----------
def arrow(a, b):
    return (b, a) if a % 2 == 1 and b % 2 == 0 else (a, b)


def pairings(sites):
    if not sites:
        return [()]
    first, rest = sites[0], sites[1:]
    return [(arrow(first, partner),) + others
            for k, partner in enumerate(rest)
            for others in pairings(rest[:k] + rest[k + 1:])]


def has_crossing(structure):
    chords = [tuple(sorted(bond)) for bond in structure]
    return any(a < c < b < d for a, b in chords for c, d in chords)


def rumer_structures(n_pairs):
    return [s for s in pairings(tuple(range(2 * n_pairs))) if not has_crossing(s)]


def partners(structure):
    table = {}
    for a, b in structure:
        table[a], table[b] = b, a
    return table


def superpose(left, right):
    """Number of islands, island of each site, position of each site on its cycle."""
    maps = (partners(left), partners(right))
    island, position, count = {}, {}, 0
    for start in sorted(maps[0]):
        if start in island:
            continue
        site, step = start, 0
        while site not in island:
            island[site], position[site] = count, step
            site = maps[step % 2][site]
            step += 1
        count += 1
    return count, island, position


def rule_overlap(left, right):
    count, _, position = superpose(left, right)
    sign = (-1) ** sum(position[tail] for tail, _ in left + right)
    return sign * 2.0 ** (count - len(left))


def rule_coefficient(left, right, i, j):
    _, island, position = superpose(left, right)
    if island[i] != island[j]:
        return -0.5
    return 1.0 if (position[i] - position[j]) % 2 else -2.0


def rule_matrices(structures, Q, K):
    size, n_sites = len(structures), len(K)
    S, H = np.zeros((size, size)), np.zeros((size, size))
    for a, left in enumerate(structures):
        for b, right in enumerate(structures):
            S[a, b] = rule_overlap(left, right)
            exchange = sum(rule_coefficient(left, right, i, j) * K[i, j]
                           for i, j in combinations(range(n_sites), 2))
            H[a, b] = S[a, b] * (Q + exchange)
    return S, H


# ---------- explicit spin functions ----------
def spin_function(structure):
    singlet = np.array([[0.0, 1.0], [-1.0, 0.0]]) / sqrt(2)
    tensor = np.array(1.0)
    for _ in structure:
        tensor = np.multiply.outer(tensor, singlet)
    order = [site for bond in structure for site in bond]
    return np.transpose(tensor, np.argsort(order))


# Every pairing of six sites, crossing ones included: overlap, exchange, island change
all_six = pairings(tuple(range(6)))
theta = {s: spin_function(s) for s in all_six}
island_change = {-2.0: 1, 1.0: 0, -0.5: -1}
worst_overlap = worst_exchange = 0.0
for left in all_six:
    for right in all_six:
        exact = np.vdot(theta[left], theta[right])
        worst_overlap = max(worst_overlap, abs(exact - rule_overlap(left, right)))
        for i, j in combinations(range(6), 2):
            c = rule_coefficient(left, right, i, j)
            exchanged = -np.vdot(theta[left], theta[right].swapaxes(i, j))
            worst_exchange = max(worst_exchange, abs(exchanged - c * exact))
            swap = {i: j, j: i}
            relabelled = tuple((swap.get(a, a), swap.get(b, b)) for a, b in right)
            change = superpose(left, relabelled)[0] - superpose(left, right)[0]
            assert change == island_change[c]
assert worst_overlap < 1e-12 and worst_exchange < 1e-12
print(f"pairings of 6 sites tested, crossing included: {len(all_six)}")
print(f"largest error of overlap rule: {worst_overlap:.0e}, exchange rule: {worst_exchange:.0e}")

# Rumer structures: positive overlaps 2**(islands-n), independent, as many as singlets
for n in range(2, 6):
    structures = rumer_structures(n)
    vectors = np.array([spin_function(s).ravel() for s in structures])
    gram = vectors @ vectors.T
    counted = np.array([[2.0 ** (superpose(a, b)[0] - n) for b in structures]
                        for a in structures])
    assert np.allclose(gram, counted, atol=1e-12)
    singlets = comb(2 * n, n) - comb(2 * n, n - 1)
    assert np.linalg.matrix_rank(gram, tol=1e-9) == len(structures) == singlets
    print(f"n = {n} pairs: Rumer structures {len(structures)}, singlets {singlets}, "
          f"smallest overlap eigenvalue {np.linalg.eigvalsh(gram)[0]:.5f}")

# Four sites: the crossing structure brings a sign that arrows cannot remove
four = [spin_function(s) for s in (((0, 1), (2, 3)), ((0, 3), (2, 1)), ((0, 2), (1, 3)))]
o12, o23, o31 = (np.vdot(four[a], four[b]) for a, b in ((0, 1), (1, 2), (2, 0)))
assert abs(o12 * o23 * o31 + 1 / 8) < 1e-12
print(f"4 sites, A=(12)(34) B=(14)(23) X=(13)(24): <A|B> {o12:.3f}, <B|X> {o23:.3f}, "
      f"<X|A> {o31:.3f}")
print(f"product of these three overlaps: {o12 * o23 * o31:.4f}")

# ---------- six-site ring with nearest-neighbour exchange ----------
J = -0.05
hartree_in_eV = constants.value("Hartree energy in eV")
rumer = rumer_structures(3)


def ring_distance(i, j):
    return min((i - j) % 6, (j - i) % 6)


kekule = [s for s in rumer if all(ring_distance(*bond) == 1 for bond in s)]
dewar = [s for s in rumer if s not in kekule]
ordered = kekule + dewar
names = ["K1", "K2", "D1", "D2", "D3"]
for name, s in zip(names, ordered):
    print(f"{name}: bonds " + " ".join(f"{a + 1}-{b + 1}" for a, b in s))
print("element: islands, overlap, sums of c over neighbour / second / opposite pairs")
for a, b in ((0, 0), (0, 1), (0, 2), (2, 2), (2, 3)):
    sums = [sum(rule_coefficient(ordered[a], ordered[b], i, j)
                for i, j in combinations(range(6), 2) if ring_distance(i, j) == d)
            for d in (1, 2, 3)]
    print(f"  {names[a]},{names[b]}: {superpose(ordered[a], ordered[b])[0]}, "
          f"{rule_overlap(ordered[a], ordered[b]):.2f}, "
          f"{sums[0]:.1f} / {sums[1]:.1f} / {sums[2]:.1f}")

J_ring = np.array([[J if ring_distance(i, j) == 1 else 0.0 for j in range(6)]
                   for i in range(6)])
S_ring, H_ring = rule_matrices(ordered, 0.0, J_ring)
energies, states = eigh(H_ring, S_ring)
E_one = H_ring[0, 0]
E_two = eigh(H_ring[:2, :2], S_ring[:2, :2], eigvals_only=True)[0]
E_five = energies[0]
identity = np.eye(64).reshape((2,) * 6 + (64,))
H_spin = -sum(J_ring[i, j] * identity.swapaxes(i, j).reshape(64, 64)
              for i, j in combinations(range(6), 2))
E_spin = np.linalg.eigvalsh(H_spin)[0]
assert abs(E_five - E_spin) < 1e-12
assert abs(E_five / J - (sqrt(13) - 1)) < 1e-10
assert abs(E_one / J - 1.5) < 1e-12 and abs(E_two / J - 2.4) < 1e-12
print(f"ring parameter J: {J:.3f} hartree, Q = 0")
for label, E in (("one Kekule structure", E_one), ("two Kekule structures", E_two),
                 ("all five structures", E_five), ("direct spin diagonalization", E_spin)):
    print(f"  {label}: E/J = {E / J:.6f}, E = {E:.6f} hartree")
print(f"resonance energy, five against one: {E_one - E_five:.6f} hartree "
      f"= {(E_one - E_five) * hartree_in_eV:.4f} eV")
print(f"ground state, coefficient ratio Dewar/Kekule: {states[2, 0] / states[0, 0]:.4f}")

# ---------- complete electronic Hamiltonian, six electrons in six orbitals ----------
strings = list(combinations(range(6), 3))
where = {s: k for k, s in enumerate(strings)}


def string_hop(p, q):
    """Matrix of creation(p) annihilation(q) for three electrons of one spin."""
    matrix = np.zeros((20, 20))
    for column, s in enumerate(strings):
        rest = [x for x in s if x != q]
        if q in s and p not in rest:
            sign = (-1) ** (s.index(q) + sum(x < p for x in rest))
            matrix[where[tuple(sorted(rest + [p]))], column] = sign
    return matrix


hop = np.array([[string_hop(p, q) for q in range(6)] for p in range(6)])
one = np.eye(20)
E_op = np.array([[np.kron(hop[p, q], one) + np.kron(one, hop[p, q])
                  for q in range(6)] for p in range(6)])
spin_squared = 3 * np.eye(400) - sum(np.kron(hop[p, q], hop[q, p])
                                     for p in range(6) for q in range(6))


def electronic_hamiltonian(h, g):
    """g[p,q,r,s] = (pq|rs)."""
    H = np.tensordot(h - 0.5 * np.einsum("pqqs->ps", g), E_op, axes=2)
    dressed = np.tensordot(g, E_op, axes=2)
    for p in range(6):
        for q in range(6):
            H += 0.5 * E_op[p, q] @ dressed[p, q]
    return H


def covalent_vector(structure):
    """Antisymmetrized orbital product times spin function, in determinants."""
    amplitudes, vector = spin_function(structure), np.zeros(400)
    for spins in product((0, 1), repeat=6):
        if sum(spins) == 3:
            alpha = tuple(i for i in range(6) if spins[i] == 0)
            beta = tuple(i for i in range(6) if spins[i] == 1)
            sign = (-1) ** sum(b < a for a in alpha for b in beta)
            vector[20 * where[alpha] + where[beta]] = sign * amplitudes[spins]
    return vector


covalent = np.array([covalent_vector(s) for s in ordered]).T


def check_rules(h, g):
    """Compare rule matrices with the full Hamiltonian; return what was built."""
    Q = np.trace(h) + sum(g[i, i, j, j] for i, j in combinations(range(6), 2))
    K = np.einsum("ijji->ij", g)
    H_full = electronic_hamiltonian(h, g)
    S, H = rule_matrices(ordered, Q, K)
    error = np.abs(covalent.T @ H_full @ covalent - H).max()
    assert np.allclose(covalent.T @ covalent, S, atol=1e-12) and error < 1e-9
    return Q, K, H_full, S, H, error


# Arbitrary integrals without spatial symmetry
rng = np.random.default_rng(7)
h_random = rng.normal(size=(6, 6))
h_random = h_random + h_random.T
factors = rng.normal(size=(8, 6, 6))
factors = factors + factors.transpose(0, 2, 1)
g_random = np.einsum("Lpq,Lrs->pqrs", factors, factors)
error_random = check_rules(h_random, g_random)[-1]
print(f"Hamiltonian rule, random integrals, largest error: {error_random:.0e}")

# Hexagonal H6 ring, STO-3G, symmetrically orthogonalized orbitals
side = 3.0
atoms = [("H", (side * np.cos(k * np.pi / 3), side * np.sin(k * np.pi / 3), 0.0))
         for k in range(6)]
molecule = gto.M(atom=atoms, basis="sto-3g", unit="Bohr", verbose=0)
s_values, s_vectors = np.linalg.eigh(molecule.intor("int1e_ovlp"))
X = s_vectors @ np.diag(s_values ** -0.5) @ s_vectors.T
h_mol = X.T @ (molecule.intor("int1e_kin") + molecule.intor("int1e_nuc")) @ X
g_mol = np.einsum("pqrs,pi,qj,rk,sl->ijkl", molecule.intor("int2e"), X, X, X, X,
                  optimize=True)
Q, K, H_full, S, H, error_mol = check_rules(h_mol, g_mol)
E_nuc = molecule.energy_nuc()
pairs = list(combinations(range(6), 2))
assert all(K[i, j] > 0 for i, j in pairs)
E_covalent = eigh(H, S, eigvals_only=True)[0] + E_nuc
E_septet = Q - sum(K[i, j] for i, j in pairs) + E_nuc
levels, wavefunctions = np.linalg.eigh(H_full)
E_full = levels[0] + E_nuc
ground = wavefunctions[:, 0]
S2_ground = ground @ spin_squared @ ground
E_reference = fci.direct_spin1.FCI().kernel(h_mol, g_mol, 6, 6)[0] + E_nuc
assert abs(E_full - E_reference) < 1e-7
assert np.abs(levels + E_nuc - E_septet).min() < 1e-9
assert abs(S2_ground) < 1e-8
assert E_full < E_septet < E_covalent
print(f"H6 ring, STO-3G, side {side:.1f} bohr; Hamiltonian rule error {error_mol:.0e} hartree")
print(f"  Q with nuclear repulsion: {Q + E_nuc:.6f} hartree")
print(f"  K neighbour {K[0, 1]:.6f}, second {K[0, 2]:.6f}, opposite {K[0, 3]:.6f} hartree")
print(f"  lowest covalent singlet: {E_covalent:.6f} hartree")
print(f"  septet: {E_septet:.6f} hartree")
print(f"  full configuration interaction: {E_full:.6f} hartree, <S^2> = {abs(S2_ground):.4f}")

# Hubbard ring: the effective parameter is J = -2 t^2/U and each bond adds J to Q
U = 1.0
g_hubbard = np.zeros((6,) * 4)
for p in range(6):
    g_hubbard[p, p, p, p] = U
limit = 6 + E_five / J
deviations = []
for t in (0.02, 0.01):
    h_hubbard = np.array([[-t if ring_distance(i, j) == 1 else 0.0 for j in range(6)]
                          for i in range(6)])
    E_hubbard = np.linalg.eigvalsh(electronic_hamiltonian(h_hubbard, g_hubbard))[0]
    scaled = E_hubbard / (-2 * t ** 2 / U)
    deviations.append(scaled - limit)
    print(f"Hubbard ring, t/U = {t / U:.2f}: E/J = {scaled:.5f}, island rules {limit:.5f}")
# The next order is t^4/U^3, so halving t must divide the deviation by about four
assert abs(deviations[1]) < 5e-3 * limit
assert 3.7 < deviations[0] / deviations[1] < 4.3
print(f"deviation ratio on halving t: {deviations[0] / deviations[1]:.3f}")

print("done: every assertion held")
```

Output:

```
pairings of 6 sites tested, crossing included: 15
largest error of overlap rule: 4e-16, exchange rule: 0e+00
n = 2 pairs: Rumer structures 2, singlets 2, smallest overlap eigenvalue 0.50000
n = 3 pairs: Rumer structures 5, singlets 5, smallest overlap eigenvalue 0.14389
n = 4 pairs: Rumer structures 14, singlets 14, smallest overlap eigenvalue 0.02614
n = 5 pairs: Rumer structures 42, singlets 42, smallest overlap eigenvalue 0.00322
4 sites, A=(12)(34) B=(14)(23) X=(13)(24): <A|B> 0.500, <B|X> -0.500, <X|A> 0.500
product of these three overlaps: -0.1250
K1: bonds 1-2 3-4 5-6
K2: bonds 1-6 3-2 5-4
D1: bonds 1-2 3-6 5-4
D2: bonds 1-4 3-2 5-6
D3: bonds 1-6 5-2 3-4
element: islands, overlap, sums of c over neighbour / second / opposite pairs
  K1,K1: 3, 1.00, 1.5 / -3.0 / -1.5
  K1,K2: 1, 0.25, 6.0 / -12.0 / 3.0
  K1,D1: 2, 0.50, 3.0 / -6.0 / 0.0
  D1,D1: 3, 1.00, 0.0 / -3.0 / 0.0
  D1,D2: 1, 0.25, 6.0 / -12.0 / 3.0
ring parameter J: -0.050 hartree, Q = 0
  one Kekule structure: E/J = 1.500000, E = -0.075000 hartree
  two Kekule structures: E/J = 2.400000, E = -0.120000 hartree
  all five structures: E/J = 2.605551, E = -0.130278 hartree
  direct spin diagonalization: E/J = 2.605551, E = -0.130278 hartree
resonance energy, five against one: 0.055278 hartree = 1.5042 eV
ground state, coefficient ratio Dewar/Kekule: 0.4343
Hamiltonian rule, random integrals, largest error: 2e-14
H6 ring, STO-3G, side 3.0 bohr; Hamiltonian rule error 4e-15 hartree
  Q with nuclear repulsion: -2.577984 hartree
  K neighbour 0.003679, second 0.000032, opposite 0.000012 hartree
  lowest covalent singlet: -2.594918 hartree
  septet: -2.600283 hartree
  full configuration interaction: -2.973164 hartree, <S^2> = 0.0000
Hubbard ring, t/U = 0.02: E/J = 8.59210, island rules 8.60555
Hubbard ring, t/U = 0.01: E/J = 8.60217, island rules 8.60555
deviation ratio on halving t: 3.974
done: every assertion held
```
